# Suzuki's scale length and the Laplace decay length in double-gate transistors

To decide how short a double-gate transistor may be for a given film thickness, one can fix the ratio of channel length $L$ to an electrostatic scale length $\lambda$. The answer then depends on which $\lambda$ is used. For a silicon film 10 nm thick with vanishing oxides, Suzuki's parabolic-potential model gives $\lambda=3.54$ nm, while the slowest symmetric solution of Laplace's equation decays over 3.18 nm. With $L=6\lambda$ held fixed, the first length asks for a channel of 21.2 nm and the second for 19.1 nm. The 11 percent between them comes from taking the potential across the film to be a parabola and enforcing Poisson's equation only on the mid-plane.

Let the film occupy $-t/2<y<t/2$, with an oxide of thickness $t_{ox}$ and a gate on each side, and let $x$ run from source to drain. Both gates are at the same voltage. The potential $\phi(x,y)$ is measured from the effective gate potential, the gate voltage minus the flat-band voltage, so that $\phi=0$ at each gate. The film holds a uniform density $N$ of ionized acceptors, and mobile carriers are neglected, which is reasonable below threshold except close to heavily doped contacts. The charge density is $-qN$, with $q>0$, and Poisson's equation reads

$$\frac{\partial^2\phi}{\partial x^2}+\frac{\partial^2\phi}{\partial y^2}=\frac{qN}{\epsilon_{si}} .$$

Suzuki's model takes the potential across the film to be a parabola. Symmetry about $y=0$ removes the linear term:

$$\phi(x,y)=\phi_c(x)+a(x)\,y^2 .$$

The oxide fixes $a$. If the oxide field is taken to run straight from film to gate, its outward value at the upper surface is $\phi_s/t_{ox}$, where $\phi_s=\phi(x,t/2)$. The outward field in the silicon is $-\partial\phi/\partial y$. With no interface charge beyond that absorbed in the flat-band voltage, the normal displacement is continuous, so

$$-\epsilon_{si}\left.\frac{\partial\phi}{\partial y}\right|_{t/2}=\epsilon_{ox}\frac{\phi_s}{t_{ox}},
\qquad\text{or}\qquad
\left.\frac{\partial\phi}{\partial y}\right|_{t/2}=-\frac{\phi_s}{s},\qquad s=\frac{\epsilon_{si}}{\epsilon_{ox}}\,t_{ox}.$$

The length $s$ is the thickness of silicon that would have the same capacitance per area as one oxide. For the parabola the slope at the surface is $at$ and the surface potential is $\phi_c+at^2/4$. Hence

$$at=-\frac{\phi_c+at^2/4}{s}
\quad\Longrightarrow\quad
at\left(s+\frac t4\right)=-\phi_c
\quad\Longrightarrow\quad
a=-\frac{\phi_c}{t(s+t/4)} .$$

Inserting the parabola in Poisson's equation gives $\phi_c''+a''y^2+2a=qN/\epsilon_{si}$, where primes are derivatives with respect to $x$. This cannot hold at every $y$ unless $a''=0$. The model demands it on the mid-plane, $y=0$:

$$\phi_c''-\frac{\phi_c}{\lambda^2}=\frac{qN}{\epsilon_{si}},\qquad
\lambda^2=\frac t2\left(s+\frac t4\right)=\frac{ts}{2}+\frac{t^2}{8}.$$

Taking out the factor $ts/2$ and restoring $s$ puts the result in Suzuki's form,

$$\lambda=\sqrt{\frac{\epsilon_{si}}{2\epsilon_{ox}}\left(1+\frac{\epsilon_{ox}t}{4\epsilon_{si}t_{ox}}\right)t\,t_{ox}} .$$

The limit of zero oxide must be taken in the whole product: the second term in the bracket diverges as $1/t_{ox}$ and is multiplied by $t_{ox}$. What remains is $\lambda^2=t^2/8$, or $\lambda=t/\sqrt8$.

In that limit the film surfaces are themselves held at $\phi=0$, and the decay length can be found without assuming a profile. The fixed charge contributes a part that does not depend on $x$; the influence of source and drain is what remains, and it obeys Laplace's equation. For a product $X(x)Y(y)$ that equation becomes $X''/X=-Y''/Y=k^2$, both sides being constant because they depend on different variables. The symmetric solution that decays away from the source is

$$\cos(ky)\,e^{-kx},\qquad \cos\frac{kt}{2}=0,\qquad k_n=\frac{(2n+1)\pi}{t},\quad n=0,1,2,\ldots$$

The smallest $k$ gives the longest decay length, $1/k_0=t/\pi$. Therefore

$$\frac{t/\sqrt8}{t/\pi}=\frac{\pi}{\sqrt8}=1.1107 .$$

For $t=10$ nm the two lengths are 3.5355 nm and 3.1831 nm. A two-dimensional finite-volume solution of the same zero-oxide problem, with its decay measured between 15 and 25 nm from the source, gives 3.1835 nm.

The sign of the difference can be read from the profiles. On the mid-plane Laplace's equation says that $1/\lambda^2$ equals minus the curvature of the profile in $y$, divided by its central value. The cosine has $\pi^2/t^2=9.87/t^2$. The parabola with the same central value and the same zeros, $p(y)=1-4y^2/t^2$, has only $8/t^2$. A smaller transverse curvature is balanced by a smaller longitudinal one, and so by a slower decay.

The parabola alone does not settle the number; the place where Poisson's equation is enforced matters too. Suppose that, at zero oxide, Laplace's equation for $X(x)p(y)$ is multiplied by a weight $w(y)$ and integrated over the half-film. Since $p''=-8/t^2$,

$$\lambda^2=\frac{t^2}{8}\,\frac{\int_0^{t/2}w\,p\,dy}{\int_0^{t/2}w\,dy}.$$

A constant weight gives the ratio $(t/3)/(t/2)=2/3$, so $\lambda^2=t^2/12$, which is 9 percent short of $t/\pi$ in length. The Galerkin choice $w=p$ needs

$$\int_0^{t/2}p^2dy=\frac t2-\frac t3+\frac t{10}=\frac{4t}{15},$$

so the ratio is $(4t/15)/(t/3)=4/5$ and $\lambda^2=t^2/10$. That length is 0.9935 of $t/\pi$. Enforcing the equation at the silicon surface is worse in this limit. The boundary condition gives $a=-\phi_s/(ts)$, hence $\phi_s''-2\phi_s/(ts)=qN/\epsilon_{si}$ and $\lambda^2=ts/2$, which vanishes with the oxide.

For the response to the fixed charge, all these choices agree and are exact. Far from source and drain in a long channel, nothing depends on $x$, the term $a''y^2$ is zero, and the parabola satisfies Poisson's equation at every $y$. Integrating Poisson's equation from the centre gives the slope $qNy/\epsilon_{si}$. The surface condition then gives $\phi_s=-qNts/(2\epsilon_{si})$, and a second integration gives

$$\phi_c=\phi_s-\frac{qNt^2}{8\epsilon_{si}}=-\frac{qN}{\epsilon_{si}}\left(\frac{ts}{2}+\frac{t^2}{8}\right)=-\frac{qN\lambda^2}{\epsilon_{si}} .$$

So $t^2/8$ is correct as the response to uniform charge, for which the profile really is a parabola. The error enters when the same number is used for the decay of a source-induced potential, whose profile is a cosine.

With an oxide present the error is smaller, at least while the oxide field is still treated as straight. The cosine must then satisfy $k\tan(kt/2)=1/s$. With $u=kt/2$ this is $u\tan u=t/(2s)$, which has one root in $0<u<\pi/2$ for the slowest mode, and the decay length is $\lambda_1=t/(2u)$. Using $2s/t=\cot u/u$,

$$\left(\frac{\lambda}{\lambda_1}\right)^2=\frac{4u^2}{t^2}\left(\frac{ts}{2}+\frac{t^2}{8}\right)=\frac{2s}{t}u^2+\frac{u^2}{2}=u\cot u+\frac{u^2}{2}.$$

The derivative of the right side is $\cot u-u(1+\cot^2u)+u=\cot u\,(1-u\cot u)$. It is positive on the interval because $\tan u>u$. The squared ratio therefore rises from 1 when $s\gg t$, where the potential is nearly flat across the film, to $\pi^2/8$ when $s\to0$. Under this boundary condition, 11 percent is the upper limit of the excess and is approached at zero oxide.

A real oxide field also spreads along $x$. In the oxide, Laplace's equation with the same decay and a zero at the gate has the profile $\sin[k(t/2+t_{ox}-y)]$. Let $A$ and $B$ be the amplitudes in silicon and oxide. Continuity of the potential and of the normal displacement at $y=t/2$ requires

$$A\cos\frac{kt}{2}=B\sin kt_{ox},\qquad
\epsilon_{si}A\sin\frac{kt}{2}=\epsilon_{ox}B\cos kt_{ox},$$

and division of the second by the first gives

$$\tan\frac{kt}{2}\,\tan kt_{ox}=\frac{\epsilon_{ox}}{\epsilon_{si}} .$$

For $kt_{ox}\ll1$ the second tangent becomes $kt_{ox}$ and the straight-field condition returns. For thick oxides the two lengths part. The lowest root has $kt_{ox}<\pi/2$, so the decay length always exceeds $2t_{ox}/\pi$, a bound proportional to $t_{ox}$, whereas Suzuki's length grows only as $\sqrt{t_{ox}}$ for thick oxides at fixed $t$. The true length must overtake. For a 10 nm film with relative permittivities 11.7 and 3.9 the two are equal at $t_{ox}=3.66$ nm.

A decay length is not yet a potential; the amplitude counts as well. At zero oxide, let the source face be held at 1 V and the drain be far away. Expanding the constant 1 in the cosines gives the coefficients

$$A_n=\frac2t\int_{-t/2}^{t/2}\cos(k_ny)\,dy=\frac{4(-1)^n}{(2n+1)\pi},$$

and on the mid-plane the sum is the series of the arctangent:

$$\phi_c(x)=\frac4\pi\sum_{n=0}^{\infty}\frac{(-1)^n}{2n+1}e^{-(2n+1)\pi x/t}=\frac4\pi\arctan\left(e^{-\pi x/t}\right)\quad\text{(in volts)}.$$

Suzuki's model gives $e^{-\sqrt8x/t}$. At the source the initial slopes are $-2/t$ and $-\sqrt8/t$, so the model first falls too fast. Far away the true potential is $(4/\pi)e^{-\pi x/t}$, which starts from a larger amplitude but decays faster. Equating this far form to the model gives $x=t\ln(4/\pi)/(\pi-\sqrt8)=7.7$ nm for the 10 nm film; the full arctangent gives 7.63 nm. The model is too low before that point and too high beyond it.

The consequence for a barrier can be followed in a silicon device with $t=10$ nm, $t_{ox}=1.5$ nm of SiO2, $L=30$ nm and $N=10^{17}$ cm$^{-3}$. The source face is at 0.40 V and the drain face at 0.90 V, both relative to the effective gate potential. Each face is an equipotential across the silicon, and at the oxide edge the potential falls linearly to the gate. Here $s=(11.7/3.9)\times1.5=4.5$ nm, so

$$\lambda^2=\frac{10\times4.5}{2}+\frac{10^2}{8}=22.5+12.5=35.0\ \text{nm}^2,\qquad \lambda=5.92\ \text{nm}.$$

The decay length with the full oxide field is 5.64 nm, so Suzuki's is 4.8 percent longer.

The long-channel potential is $\phi_L=-5.4$ mV. The deviation $\eta=\phi_c-\phi_L$ obeys $\eta''=\eta/\lambda^2$, and with end values $\eta_s=0.4054$ V and $\eta_d=0.9054$ V,

$$\eta(x)=\frac{\eta_s\sinh[(L-x)/\lambda]+\eta_d\sinh(x/\lambda)}{\sinh(L/\lambda)} .$$

When $L\gg\lambda$ this is close to $\eta_se^{-x/\lambda}+\eta_de^{-(L-x)/\lambda}$ in the middle of the channel. Its derivative vanishes where the two terms are equal. Their product is $\eta_s\eta_de^{-L/\lambda}$ at any $x$, so the minimum is

$$\eta_{min}\simeq2\sqrt{\eta_s\eta_d}\,e^{-L/2\lambda}=1.212\times0.0792\ \text{V}=96\ \text{mV}.$$

Adding $\phi_L$ gives about 91 mV; the full hyperbolic expression gives 89.8 mV. The two-dimensional numerical solution gives 90.1 mV, and halving its mesh spacing to 0.125 nm moved this by 0.04 mV; about 0.02 mV of mesh error remains. An electron at the source band edge thus meets a mid-plane barrier of $0.400-0.090=0.310$ eV.

This agreement should not be credited to the scale length. If the correct length of 5.64 nm replaces Suzuki's while the end values are kept, the minimum drops to 79.0 mV. If the amplitude of the slowest mode is also corrected, by a factor of 1.13 at the source and the corresponding projection at the drain, it returns to 90.1 mV. Two errors of about 11 mV cancel. With the factor 1.13 used at both ends, the leading exponentials of the two descriptions coincide at

$$L=\frac{2\ln1.1318}{1/5.6436-1/5.9161}\ \text{nm}\simeq30\ \text{nm},$$

which happens to be the chosen channel length. By the same estimate, with all else fixed, Suzuki's $\eta_{min}$ is about 4 percent too high at $L=40$ nm. In shorter channels the model's minimum is too low, by about 10 mV at $L=20$ nm. For given film and oxide thicknesses, and channels long enough to hold a barrier, the cancellation is close, as a fraction of $\eta_{min}$, only near one channel length. In millivolts the error remains small in longer channels, because $\eta_{min}$ itself decays.

The dimensions are roughly those of an early FinFET; later devices have thinner bodies and gate insulators of smaller equivalent oxide thickness. The assumption of ideal contacts is a serious one here. The mid-plane fields at source and drain are 0.50 and 1.14 MV/cm. With abrupt contacts of $10^{20}$ donors per cm$^3$, a full-depletion estimate gives layers of 0.32 and 0.74 nm. Lengthening the channel by their sum lowers the model's minimum by 8 mV, far more than its 0.3 mV difference from the numerical solution. The estimate is rough and probably too low: the drop across the source layer would be only 8 mV, less than the thermal voltage of 26 mV, so that layer is not really depleted of electrons. That small difference is therefore no measure of accuracy for a real device.

Other neglected effects are of mixed size. At the barrier the electron density is estimated at 2 to $3\times10^{15}$ cm$^{-3}$, depending on whether the source Fermi energy is taken at 300 K or at zero temperature. This would shift the potential by less than 0.2 mV. The much denser carriers close to the contacts are not covered by this estimate and can shift the barrier by several millivolts. Hard-wall confinement raises the lowest level by 4 meV for the heavy silicon mass across the film and by 20 meV for the light one, though any part common to source and channel leaves the barrier unchanged. The part that is not common comes from the curved potential across the film at the barrier, and adds about 4 meV to the barrier for either mass. Tunnelling near the top of the barrier, treated as parabolic with the light mass along the channel, adds about 7 percent to the thermal current at 300 K. On the drain face the component of the oxide field towards the gate is 6 MV/cm, against a rough breakdown field of 10 MV/cm for SiO2. This is not a breakdown test: in the model the component along the channel grows logarithmically at the sharp corner where drain, silicon and oxide meet, and a real value depends on the shape of that corner. For the 6 MV/cm component alone, a WKB estimate with an oxide mass of 0.4 free-electron masses gives a transmission of about $10^{-7}$ per attempt; a mass of 0.5 would lower it about sixfold. The band-edge drop along the channel cannot exceed the 0.905 eV between the drain face and the long-channel potential, so it is at least 0.2 eV less than the silicon gap. In this simplified potential that leaves no energy window for band-to-band tunnelling between channel and drain, and the drop alone cannot supply the gap energy for impact ionization. At 400 K, with the potentials held fixed, the 0.3 mV difference changes the mid-plane carrier density by 1 percent, much as at 300 K. The numerical output below lists most of the values behind these estimates.

For a scale-length rule the choice is then clear within this electrostatic model. If $\lambda$ is to mean the decay of the source and drain influence far from the contacts, it should come from the tangent condition, which tends to $t/\pi$ for a vanishing oxide. If Suzuki's closed form is kept, a limit on $L/\lambda$ must be calibrated with that same $\lambda$, because a limit carried over from the other definition changes the permitted channel length by up to 11 percent for a physically thin SiO2 layer. That bound does not cover high-permittivity insulators, which are physically thick at a small equivalent thickness. There the sign reverses: for a 6 nm film under 5.6 nm of an insulator with relative permittivity 22, an equivalent oxide thickness of 1 nm, Suzuki's length is 22 percent shorter than the length from the tangent condition.

## Values computed for the example and the checks

```
silicon thickness: 10.0 nm
oxide thickness: 1.5 nm
channel length: 30.0 nm
relative permittivity Si, SiO2: 11.7, 3.9
acceptor density: 1.0e+17 cm^-3
source face potential: 0.40 V
drain face potential: 0.90 V
equivalent oxide length s: 4.50 nm
zero-oxide Suzuki length: 3.5355 nm
zero-oxide Laplace length: 3.1831 nm
zero-oxide length measured in 2D: 3.1835 nm
zero-oxide ratio Suzuki/Laplace: 1.11072
zero-oxide film-average length: 2.8868 nm, ratio 0.9069
zero-oxide Galerkin length: 3.1623 nm, ratio 0.9935
zero-oxide potential crossing: x = 7.626 nm
with oxide, Suzuki length: 5.9161 nm
with oxide, surface-collocation length: 4.7434 nm
with oxide, exact length for 1D oxide field: 5.5958 nm
with oxide, exact length for 2D oxide field: 5.6436 nm
with oxide, length measured in 2D: 5.6441 nm
ratio Suzuki/exact, 1D oxide field: 1.0572
ratio Suzuki/exact, 2D oxide field: 1.0483
oxide thickness where 2D length equals Suzuki: 3.661 nm
long-channel mid-plane potential: -5.413 mV
Suzuki minimum: 89.78 mV at x = 12.59 nm
2D minimum: 90.13 mV at x = 12.75 nm
mesh shift, 0.25 to 0.125 nm: -0.042 mV
single exact mode minimum: 90.13 mV
exact length, unit amplitude minimum: 78.97 mV
exact source-mode amplitude factor: 1.1318
Suzuki minus 2D minimum: -0.35 mV
mid-plane density ratio Suzuki/2D, 300 K: 0.987
same ratio at 400 K: 0.990
mid-plane barrier from source band edge, 2D: 0.3099 eV
contact donor density: 1.0e+20 cm^-3
source Fermi energy, zero-T estimate: 0.073 eV
electron density at barrier: 2.92e+15 cm^-3
hole density at barrier: 4.15e+04 cm^-3
potential shift by those electrons: 0.158 mV
mid-plane field at source face: 0.50 MV/cm
mid-plane field at drain face: 1.14 MV/cm
contact depletion, source and drain: 0.32, 0.74 nm
minimum shift if channel grows by both: -8.03 mV
masses m_l, m_t, m_dos: 0.916, 0.19, 1.08 m0
confinement energy, m_l and m_t: 4.11, 19.79 meV
barrier-top tunnelling gain: 7.14 percent
oxide field at drain edge: 6.00 MV/cm
oxide barrier and mass: 3.1 eV, 0.4 m0
gate tunnelling probability, WKB: 1.37e-07
silicon gap: 1.12 eV
gap minus largest channel energy drop: 0.215 eV
```
